\section*{How compressibility shifts the transition pressure between two solid phases}

\section*{Problem}

A solid has two phases. At zero pressure their volumes per formula unit are $V_1=34.5$ and $V_2=33.2$ Å$^3$, and their bulk moduli are $B_1=190$ and $B_2=220$ GPa. The denser phase 2 lies higher in energy by $\Delta E=40$ meV per formula unit. The pressure is hydrostatic, the energies are static (no vibrations), no electric field acts, and no third phase competes.

\begin{enumerate}
\item[(a)] Find the pressure $P_0$ at which the phases are in equilibrium if their compression is neglected.
\item[(b)] Take each energy to be quadratic in volume about its minimum. Derive the transition pressure $P_t$, and show that it is 5.3 GPa where $P_0$ is 4.9 GPa.
\item[(c)] Under what condition does compression raise the transition pressure, and which difference between the phases causes most of the rise here?
\item[(d)] Estimate the next term in compression, and compare the correction in (b) with the effects of input errors, vibrations at 300 K and hysteresis.
\end{enumerate}

\section*{Solution}

\subsection*{(a) Incompressible phases}

At fixed pressure and zero temperature the stable phase has the lower enthalpy $H=E+PV$. If the volumes keep their zero-pressure values,
\begin{equation}
H_2-H_1=\Delta E-PD,\qquad D=V_1-V_2 .
\end{equation}
Phase 1 is stable at $P=0$ because $\Delta E>0$. Pressure favours phase 2 because $D>0$. The difference vanishes at $P_0=\Delta E/D$.

Since 1 GPa Å$^3$ = 6.2415 meV, the energy difference is $40/6.2415=6.4087$ GPa Å$^3$. With $D=1.300$ Å$^3$,
\begin{equation}
P_0=\frac{6.4087}{1.300}\ \text{GPa}=4.93\ \text{GPa}.
\end{equation}

\subsection*{(b) Quadratic energies}

\paragraph{Enthalpy of one phase.} The bulk modulus is $B=-V\,dP/dV=V\,d^2E/dV^2$. The quadratic energy with modulus $B_i$ at its minimum is therefore
\begin{equation}
E_i(V)=E_{i0}+\frac{B_i}{2V_i}(V-V_i)^2 .
\end{equation}
The pressure follows from $P=-dE_i/dV$:
\begin{equation}
P=-\frac{B_i}{V_i}(V-V_i)
\quad\Longrightarrow\quad
V=V_i\left(1-\frac{P}{B_i}\right).
\end{equation}
Inserting $V-V_i=-V_iP/B_i$ in the two parts of the enthalpy gives
\begin{align}
E_i&=E_{i0}+\frac{B_i}{2V_i}\,\frac{V_i^2P^2}{B_i^2}
=E_{i0}+\frac{P^2V_i}{2B_i},\\
PV&=PV_i-\frac{P^2V_i}{B_i}.
\end{align}
Compression costs elastic energy, but it lowers $PV$ by twice as much. The sum is
\begin{equation}
H_i=E_{i0}+PV_i-\frac{P^2V_i}{2B_i}.
\end{equation}
No further approximation has been made for the quadratic energy.

\paragraph{Equilibrium.} Define
\begin{equation}
C=\frac{V_1}{B_1}-\frac{V_2}{B_2}.
\end{equation}
Subtracting the enthalpies, the term $-P^2V_2/(2B_2)+P^2V_1/(2B_1)$ becomes $+CP^2/2$, so
\begin{equation}
H_2-H_1=\Delta E-DP+\tfrac12CP^2 .
\label{eq:dh}
\end{equation}
The zeros are $P=(D\pm R)/C$ with $R=\sqrt{D^2-2C\Delta E}$. The lower sign is needed, because that root tends to $P_0$ as $C\to0$. Multiplying its numerator and denominator by $D+R$, and using $D^2-R^2=2C\Delta E$, gives
\begin{equation}
P_t=\frac{D-R}{C}=\frac{2\Delta E}{D+\sqrt{D^2-2C\Delta E}} .
\label{eq:pt}
\end{equation}
This form has no division by $C$ and holds for either sign of $C$.

\paragraph{Numbers.} The compressibility terms are
\begin{equation}
C=\frac{34.5}{190}-\frac{33.2}{220}
=0.18158-0.15091=0.03067\ \frac{\text{Å}^3}{\text{GPa}} .
\end{equation}
The square root is
\begin{equation}
R=\sqrt{1.300^2-2(0.03067)(6.4087)}\ \text{Å}^3=1.1388\ \text{Å}^3,
\end{equation}
and hence
\begin{equation}
P_t=\frac{2(6.4087)}{1.300+1.1388}\ \text{GPa}=5.26\ \text{GPa}.
\end{equation}
To one decimal place, the transition pressure rises from 4.9 to 5.3 GPa. The unrounded rise is 0.33 GPa.

The same pressure can be found without the enthalpy formula. Two phases in equilibrium share a tangent to their $E(V)$ curves: its slope is $-P$, and its intercept at $V=0$ is the common enthalpy. A numerical construction of this tangent gives 5.256 GPa, in agreement with (\ref{eq:pt}).

\paragraph{Expansion of the root.} Let $\varepsilon=CP_0/(2D)$. Since $\Delta E=DP_0$, the root is $R=D\sqrt{1-4\varepsilon}$, and
\begin{equation}
P_t=\frac{2P_0}{1+\sqrt{1-4\varepsilon}} .
\end{equation}
With $\sqrt{1-4\varepsilon}=1-2\varepsilon-2\varepsilon^2+\dots$ this becomes
\begin{equation}
P_t=\frac{P_0}{1-\varepsilon-\varepsilon^2-\dots}
=P_0\left(1+\varepsilon+2\varepsilon^2+\dots\right).
\end{equation}
Here $\varepsilon=0.0582$. The first correction alone gives 5.22 GPa, which rounds to 5.2. The second brings the series to 5.25 GPa, close to the full root. This compares the series with the quadratic model, not with a real solid. The second correction is of second order in $1/B_i$, and so is the leading term that the quadratic energy omits. The full root is therefore exact for the model but need not be the better prediction; part (d) estimates the omitted term.

\paragraph{The other root.} For $C>0$ there is a second zero, $(D+R)/C=79.5$ GPa, where the model would return to phase 1. Phase 1 would there be compressed by 42 percent, far outside the range of an expansion about the minimum. As a check, both energies were replaced by third-order Birch--Murnaghan curves with pressure derivative $B'=dB/dP=4$ at zero pressure. Phase 2 then has the lower enthalpy at every pressure tried from 6 to 100 GPa, in steps of 2 GPa. The return at 79.5 GPa is thus not a robust prediction. Whether a return occurs, and where, depends on the terms the quadratic energy omits: with $B'=3$ in phase 1 and $B'=5$ in phase 2, the Birch--Murnaghan curves do cross again, near 90 GPa.

The square root also requires $\Delta E\le D^2/(2C)$ when $C>0$, which is 172 meV here. At that limit the two roots merge at $P=D/C$, midway between 5.3 and 79.5 GPa. The quadratic energy is already doubtful there, so this limit should not be read as a property of a real solid.

\subsection*{(c) The cause of the rise}

Setting (\ref{eq:dh}) to zero and dividing by $D$ gives
\begin{equation}
P_t-P_0=\frac{C P_t^2}{2D}.
\end{equation}
With $D>0$, compression raises the transition pressure of the quadratic model if $C>0$, that is, if $V_1/B_1>V_2/B_2$. Since $V_i/B_i$ is the volume lost per unit pressure, the larger phase must shrink faster than the denser one. If $C$ is very close to zero, the higher terms considered in part (d) can decide the sign instead.

The volume difference at pressure $P$ is $D-CP$. It falls from 1.300 Å$^3$ to 1.139 Å$^3$ at the transition. Because $dH_i/dP$ equals the volume of phase $i$, equilibrium requires
\begin{equation}
\Delta E=\int_0^{P_t}(D-CP)\,dP
=P_t\left(D-\tfrac12CP_t\right).
\end{equation}
The bracket is the mean volume difference along the way, 1.219 Å$^3$, and $6.4087/1.219$ again gives 5.26 GPa. Each additional GPa does less to favour phase 2, so more pressure is needed.

The elastic energies alone would suggest the opposite. At $P_t$ phase 1 stores 15.65 meV and phase 2 stores 13.01 meV, which narrows the internal-energy difference:
\begin{equation}
40+13.01-15.65=37.36\ \text{meV}.
\end{equation}
The transition pressure is this difference divided by the volume difference at $P_t$. The energy difference has fallen to 0.934 of its initial value, but the volume difference has fallen to 0.876. The ratio $0.934/0.876=1.066$ is the factor by which $P_t$ exceeds $P_0$.

To separate the roles of volume and stiffness, keep $V_1$, $V_2$ and $\Delta E$ fixed and change the moduli. If both are 205 GPa, then $C=D/B$ is still positive, but the pressure rises only to 4.99 GPa. If the two moduli are interchanged, $C$ is negative and the pressure falls to 4.77 GPa. Most of the rise in the original case therefore comes from phase 1 being softer, and not from its being larger.

\subsection*{(d) How far the correction can be trusted}

\paragraph{Next order in compression.} Let the modulus grow as $B_i+B'P$, with the same $B'$ for both phases. Integrating $d\ln V/dP=-1/(B_i+B'P)$ to second order in $P$ gives
\begin{equation}
\ln\frac{V}{V_i}=-\frac{P}{B_i}+\frac{B'P^2}{2B_i^2}+\dots
\end{equation}
Exponentiating adds half the square of the first term:
\begin{equation}
V=V_i\left[1-\frac{P}{B_i}+\frac{(1+B')P^2}{2B_i^2}+\dots\right].
\end{equation}
Since $dH_i/dP=V$, the new term in the enthalpy is $(1+B')V_iP^3/(6B_i^2)$. Put $P=P_t+\delta$ in the corrected equilibrium condition and keep first order in $\delta$. The slope of (\ref{eq:dh}) at $P_t$ is $-(D-CP_t)$, so
\begin{equation}
\delta=-\frac{(1+B')P_t^3}{6(D-CP_t)}
\left(\frac{V_1}{B_1^2}-\frac{V_2}{B_2^2}\right).
\end{equation}
For $B'=4$ this is $-0.029$ GPa. The full Birch--Murnaghan curves with $B'=4$ give $P_t=5.23$ GPa, a shift of $-0.026$ GPa from the quadratic result. Raising $B'$ to 5 in phase 1 alone gives 5.21 GPa, and in phase 2 alone 5.24 GPa. The rise above $P_0$ survives, at about 0.3 GPa, but these values round to 5.2, while $B'=3$ in phase 1 with $B'=5$ in phase 2 gives 5.26 GPa. The final digit of 5.3 is exact for the quadratic model; beyond it, the digit depends on the values of $B'$.

\paragraph{Input errors.} With the other inputs fixed, 1 meV more in $\Delta E$ raises $P_t$ by 0.14 GPa. An increase of 0.1 Å$^3$ in $V_1$ lowers it by 0.42 GPa, more than the whole compression correction. The result is sensitive because $D$ is a small difference between two large volumes. The correction itself rests on $C$, which is also a difference: lowering $B_1$ by 10 percent raises $P_t$ by 0.27 GPa, and lowering $B_2$ by 10 percent lowers it by 0.19 GPa. Moduli of 185 and 266 GPa would give a rise above $P_0$ of 0.77 GPa, and moduli of 284 and 281 GPa only 0.03 GPa.

\paragraph{Vibrations.} A harmonic mode of quantum $\hbar\omega$ has free energy
\begin{equation}
F=\tfrac12\hbar\omega+k_BT\ln\left(1-e^{-\hbar\omega/k_BT}\right),
\end{equation}
and differentiation gives
\begin{equation}
\frac{dF}{d\ln\omega}=\hbar\omega\left(n+\tfrac12\right),\qquad
n=\frac{1}{e^{\hbar\omega/k_BT}-1}.
\end{equation}
Assume three atoms per formula unit, which gives nine modes. Take a rough common quantum of 45 meV, for which $n=0.2127$ at 300 K. If the mode frequencies of phase 2 are 1 percent higher, its free energy rises relative to phase 1 by
\begin{equation}
9(45)(0.2127+0.5)(0.01)\ \text{meV}\approx2.9\ \text{meV}.
\end{equation}
Treated as independent of pressure, this moves $P_t$ to 5.66 GPa, a shift of $+0.41$ GPa. The pressure dependence is not negligible. Phase 1 is compressed more, so its modes stiffen more. With a Gr\"uneisen parameter $-d\ln\omega/d\ln V=1.5$ in both phases, this alone lowers $P_t$ by about 0.2 GPa and reduces the shift above to about $+0.2$ GPa. The 1 percent is an illustrative size, not a prediction; softer modes in phase 2 would lower the pressure.

\paragraph{Hysteresis.} Equilibrium does not ensure that the transformation proceeds. Near $P_t$ the enthalpy driving it grows by 7.1 meV per GPa. If a driving enthalpy of 10 meV were needed, a value chosen for illustration, the change on loading would start 1.4 GPa above $P_t$.

\paragraph{Relation to hafnia.} The inputs are rough values in the regime of hafnia, HfO$_2$, passing from its monoclinic phase to a denser, antipolar orthorhombic phase. The polar orthorhombic phase used in ferroelectric capacitors is a different one and is absent from this model. Capacitor films also break the assumption of hydrostatic pressure, since a substrate stresses them mainly in the plane; 5.3 GPa is therefore not a stress at which a film should transform. Interfaces and dopants can change the energy difference as well. For small changes, each meV per formula unit would move the bulk transition pressure by about 0.14 GPa, if volumes and moduli stayed fixed. The compression correction is easily included, but, as the estimates above show, modest errors in the volumes, energies or vibrational free energies can outweigh it, and its size depends strongly on the two moduli, for which reported hafnia values scatter widely.

\section*{Table of computed values}
\begin{verbatim}
Input V1, V2: 34.5, 33.2 A^3 per formula unit
Input B1, B2: 190, 220 GPa
Input energy difference: 40 meV per formula unit
1 GPa A^3 = 6.2415 meV
Energy difference: 6.4087 GPa A^3
D = V1 - V2: 1.300 A^3
V1/B1, V2/B2: 0.18158, 0.15091 A^3/GPa
C = V1/B1 - V2/B2: 0.03067 A^3/GPa
P0, incompressible: 4.930 GPa
epsilon = C P0/(2D): 0.05815
Series through epsilon: 5.216 GPa
Series through epsilon^2: 5.250 GPa
Square root in formula: 1.13881 A^3
Pt, quadratic formula: 5.256 GPa
Pt, common tangent: 5.256 GPa
Rise Pt - P0: 0.326 GPa
Largest gap with a transition, D^2/(2C): 172.0 meV
Volumes at Pt: 33.546, 32.407 A^3
Compression at Pt: 2.77, 2.39 percent
Volume difference at Pt: 1.1388 A^3
Mean volume difference, 0 to Pt: 1.2194 A^3
Elastic energies at Pt: 15.65, 13.01 meV
Internal-energy difference at Pt: 37.36 meV
Volume gap at Pt / at zero pressure: 0.876
Energy gap at Pt / at zero pressure: 0.934
Rejected root: 79.5 GPa
Phase 1 compression there: 41.9 percent
Moduli interchanged: 4.773 GPa
Both moduli 205 GPa: 4.991 GPa
Cubic shift, B' = 4: -0.0287 GPa
Birch-Murnaghan, B' = 4 and 4: 5.230 GPa
Birch-Murnaghan, B1' = 5, B2' = 4: 5.213 GPa
Birch-Murnaghan, B1' = 4, B2' = 5: 5.242 GPa
Shift for +1 meV in energy difference: +0.141 GPa
Shift for +0.1 A^3 in V1: -0.417 GPa
Einstein model: 9 modes, 45 meV, 300 K
Thermal energy kT: 25.85 meV
Mean occupation: 0.2127
Free-energy change, phase 2 stiffer by 1 percent: 2.88 meV
Pt with that change: 5.663 GPa, shift +0.407 GPa
Driving enthalpy slope at Pt: 7.11 meV/GPa
Overpressure for 10 meV driving: 1.435 GPa
\end{verbatim}
